\section*{Appendix: Straight selectivity boundaries in descriptor space}

A fragment $I$ adsorbed on a metal film can react in two ways. The problems below derive where in a plane of two descriptors the preference changes from one branch to the other, and how wide the change is. The last problem applies the result to ligand removal during atomic layer deposition on a model wiring metal.

\paragraph{Conventions and premises.}
All energies $G$ are Gibbs free energies per particle at one fixed temperature $T$, measured from a common reference in which an empty site counts as zero. $G_I$ belongs to the intermediate and $G_1$, $G_2$ belong to the transition states of branches 1 and 2. The coverages $\theta_I$ and $\theta_*$ are the fractions of sites that hold $I$ or are empty. Sites are equivalent, adsorbates are randomly mixed, and energies do not depend on coverage. Both branches are irreversible and have the same prefactor $\nu$, which contains the attempt frequency, the transmission coefficient and the count of neighbouring sites.

\subsection*{Problem A.1: The rate ratio}

Each branch needs the intermediate and $n$ empty sites, with the same $n$ for both. Find $k_BT\ln(r_1/r_2)$ and the selectivity $S=r_1/(r_1+r_2)$.

\paragraph{Solution.}
Transition state theory with mass action gives, for $i=1,2$,
\begin{equation}
r_i = k_i\,\theta_I\theta_*^{\,n},\qquad
k_i=\nu\exp\!\left(-\frac{G_i-G_I}{k_BT}\right).
\label{eq:rate}
\end{equation}
In the ratio, the prefactor, both coverage factors and $\exp(G_I/k_BT)$ cancel:
\begin{equation}
k_BT\ln\frac{r_1}{r_2}=G_2-G_1\equiv D .
\label{eq:ratio}
\end{equation}
A positive $D$ favours branch 1. Dividing numerator and denominator of $S$ by $r_1$ gives
\begin{equation}
S=\frac{1}{1+\exp(-D/k_BT)} .
\label{eq:S}
\end{equation}
At fixed $G_1$ and $G_2$ the selectivity is therefore independent of $G_I$. The rate constants are not: lowering $G_I$ by $\delta$ divides both $k_1$ and $k_2$ by $\exp(\delta/k_BT)$.

\subsection*{Problem A.2: From instantaneous rates to a final yield}

At time $t=0$ the supply of the intermediate stops. Its coverage is then $\theta_0$, with $0<\theta_0<1$, and all other sites are empty. Each branch needs $n=1$ empty site and returns it. Branch 1 also empties the site of $I$, whereas branch 2 leaves a residue there. Which share of the initial intermediate has left through branch 1 when the reaction is complete?

\paragraph{Solution.}
By Eq.~\eqref{eq:S}, $S$ stays constant while the coverages change. Of the amount $\theta_0-\theta_I$ converted so far, the part $(1-S)(\theta_0-\theta_I)$ is residue. The empty fraction is thus
\begin{equation}
\theta_*=1-\theta_I-(1-S)(\theta_0-\theta_I)=a-S\theta_I,
\qquad a=1-(1-S)\theta_0 .
\end{equation}
With $K=k_1+k_2$ the balance of the intermediate reads
\begin{equation}
\frac{d\theta_I}{dt}=-K\theta_I\,(a-S\theta_I).
\label{eq:ode}
\end{equation}
The substitution $u=1/\theta_I$ makes it linear, $du/dt=K(au-S)$. Solving with $u(0)=1/\theta_0$ and using $a-S\theta_0=1-\theta_0$ gives
\begin{equation}
\theta_I(t)=\frac{a\,\theta_0}{S\theta_0+(1-\theta_0)\,e^{aKt}} .
\label{eq:purge}
\end{equation}
Since $a=1-\theta_0+S\theta_0>0$, the coverage $\theta_I$ tends to zero. Branch 1 carries the part $S$ of the total rate at every instant, so its final share is
\begin{equation}
Y_1=\frac{1}{\theta_0}\int_0^\infty k_1\theta_I\theta_*\,dt
=\frac{S}{\theta_0}\int_0^\infty\left(-\frac{d\theta_I}{dt}\right)dt=S .
\label{eq:yield}
\end{equation}
The share left as residue is $1-S$. The energy $G_I$ enters Eq.~\eqref{eq:purge} through $K$ and so sets the time scale, but it does not change the yield at fixed $G_1$ and $G_2$.

\subsection*{Problem A.3: The boundary is a straight line}

Let $x$ and $y$ be two descriptors with the unit of energy, and let both transition states obey linear scaling relations,
\begin{equation}
G_i=p_i\,x+q_i\,y+c_i ,\qquad i=1,2,
\label{eq:scaling}
\end{equation}
with constant coefficients. (a) Find the lines of constant selectivity. (b) What changes if the scaling relations are written in terms of the intermediate, $G_i=\alpha_iG_I+\beta_i$, with constant $\alpha_i$, $\beta_i$ and with $G_I$ affine in $x$ and $y$?

\paragraph{Solution.}
(a) Subtracting the two relations gives
\begin{equation}
D=g_x x+g_y y+g_c,\qquad
g_x=p_2-p_1,\quad g_y=q_2-q_1,\quad g_c=c_2-c_1 .
\label{eq:affine}
\end{equation}
This is affine, with the constant gradient $\mathbf g=(g_x,g_y)$. Inverting Eq.~\eqref{eq:S}, the contour on which the selectivity equals $s$ is
\begin{equation}
g_x x+g_y y+g_c=k_BT\ln\frac{s}{1-s} .
\label{eq:contour}
\end{equation}
For $\mathbf g\neq 0$ these contours are parallel straight lines normal to $\mathbf g$. The boundary between the branches, $s=1/2$, is the line $D=0$. For $\mathbf g=0$ the selectivity is the same everywhere in the plane and there is no boundary to cross.

(b) Now $D=(\alpha_2-\alpha_1)G_I+\beta_2-\beta_1$, which is again affine in $x$ and $y$. A change of $G_I$ now shifts $D$ if $\alpha_1\neq\alpha_2$, because it moves the two transition states by different amounts. This agrees with Problem A.1, where $G_I$ was varied at fixed $G_1$ and $G_2$.

\subsection*{Problem A.4: The width of the crossover}

Measure distances in the plane by $\sqrt{\Delta x^2+\Delta y^2}$. How far apart are the contours $S=1/10$ and $S=9/10$, and how long is the crossover on a straight path that makes an angle $\varphi$ with $\mathbf g$?

\paragraph{Solution.}
At a signed distance $\ell$ from the boundary, counted along $\mathbf g$, Eq.~\eqref{eq:affine} gives $D=|\mathbf g|\,\ell$. By Eq.~\eqref{eq:contour} the two contours lie at $D=-k_BT\ln 9$ and $D=+k_BT\ln 9$. Their separation is
\begin{equation}
w=\frac{2\ln 9\;k_BT}{|\mathbf g|}
=\frac{2\ln 9\;k_BT}{|\nabla(G_2-G_1)|},
\label{eq:width}
\end{equation}
with $2\ln 9=$ 4.39. On the inclined path $D$ changes by $|\mathbf g|\cos\varphi$ per unit length, so the crossover has the length
\begin{equation}
w_\varphi=\frac{w}{|\cos\varphi|},\qquad \cos\varphi\neq 0 .
\label{eq:incl}
\end{equation}

\subsection*{Problem A.5: Why the site counts must agree}

Let branch 1 need one empty site and branch 2 need two. The intermediate is in adsorption equilibrium with its gas, $G_I$ is measured from that gas at its actual pressure, and no other species occupies sites. Find the boundary $r_1=r_2$.

\paragraph{Solution.}
One factor $\theta_*$ no longer cancels, and $r_1/r_2=\exp(D/k_BT)/\theta_*$. Adsorption equilibrium gives $\theta_I/\theta_*=\exp(-G_I/k_BT)$. With $\theta_I+\theta_*=1$ the boundary becomes
\begin{equation}
D=k_BT\ln\theta_*=-k_BT\ln\!\left[1+\exp\!\left(-\frac{G_I}{k_BT}\right)\right].
\label{eq:bent}
\end{equation}
Differentiating along this curve,
\begin{equation}
\frac{dD}{dG_I}=\theta_I,\qquad
\frac{d^2D}{dG_I^2}=-\frac{\theta_I\theta_*}{k_BT}\neq 0 .
\label{eq:curv}
\end{equation}
The boundary is curved in the plane of $G_I$ and $D$. It approaches $D=0$ for $G_I\gg k_BT$ and $D=G_I$ for $-G_I\gg k_BT$. If $G_I$ and $D$ are affine in $x$ and $y$ with gradients that are not parallel, the map between the two planes is affine and invertible. Such a map takes straight lines to straight lines, so the boundary is curved in the descriptor plane too. Equal site counts remove the factor $\theta_*$ and with it both the curvature and the dependence on $G_I$.

\subsection*{Problem A.6: Ligand branching on a wiring metal and its alloy}

A precursor pulse leaves ligand fragments $I$ on a model wiring-metal film, and a purge follows under the premises of Problem A.2. In branch 1 the ligand leaves as a volatile molecule. In branch 2 it cracks and leaves carbon on its site. Each branch needs one empty site. The descriptors $x$ and $y$ are the adsorption free energies of a carbon and a nitrogen atom, each measured from a fixed reference, so that a lower value means stronger binding. The assumed scaling relations are
\begin{equation}
\begin{aligned}
G_1&=0.2\,x+0.5\,y+1.1\ \mathrm{eV},\\
G_2&=0.7\,x+0.3\,y+1.0\ \mathrm{eV}.
\end{aligned}
\end{equation}
The pure film A has the assumed descriptors $x=$ 0.6 eV and $y=$ 0.4 eV. The alloy film B has the assumed values $x=$ 0.2 eV and $y=$ 0.5 eV. Films of intermediate composition are assumed to be uniform, with both descriptors interpolated linearly by a mixing fraction $f$ from A ($f=0$) to B ($f=1$). The temperature is 500 K. Find the boundary, its width, the carbon shares on A and B, and the range of $f$ over which the selectivity changes from $9/10$ to $1/10$. What happens if $G_I$ alone is lowered by 0.1 eV?

\paragraph{Solution.}
Equation~\eqref{eq:affine} gives
\begin{equation}
D=0.500\,x-0.200\,y-0.100\ \mathrm{eV},
\end{equation}
and the boundary $D=0$ is the straight line
\begin{equation}
y=2.50\,x-0.500\ \mathrm{eV}.
\end{equation}
Stronger carbon binding lowers $D$ and favours cracking. Stronger nitrogen binding raises $D$ and favours release of the ligand. With $|\mathbf g|=$ 0.539 and $k_BT=$ 0.0431 eV, Eq.~\eqref{eq:width} gives a crossover width of 0.352 eV.

On film A, $D_A=$ 0.120 eV and the carbon share $1-S$ is 0.0581. On film B, $D_B=$ −0.100 eV and the carbon share is 0.911. Film A lies on the clean side of the contour $S=9/10$, and film B lies beyond the contour $S=1/10$.

Between the films $D=D_A+(D_B-D_A)f$. The branches are equally fast at
\begin{equation}
f_{1/2}=\frac{D_A}{D_A-D_B},
\end{equation}
which is 0.545. The selectivity falls from $9/10$ to $1/10$ over
\begin{equation}
\Delta f=\frac{2\ln 9\;k_BT}{D_A-D_B},
\end{equation}
which is 0.861, from $f=$ 0.115 to $f=$ 0.976. In the descriptor plane this stretch of the path has the length 0.355 eV, in agreement with Eq.~\eqref{eq:incl}.

Lowering $G_I$ by 0.1 eV at fixed $G_1$ and $G_2$ divides both rate constants by 10.2. By Eq.~\eqref{eq:purge}, reaching a given remaining coverage takes longer by the same factor. The carbon shares, the boundary and its width stay as they are.